# Self-sputtering gain and runaway in a magnetron discharge: verification in Python

```python
"""Ion-current multiplication by self-sputtering in a magnetron.

Result under test: M = J/J_g = 1 + a*b*G/(1 - a*b*Y), for a*b*Y < 1.
J_g: gas-ion current density at the target; J: total ion current density.
a: ionisation probability of a sputtered atom.
b: probability that an atom, once ionised, returns to the target.
G, Y: mean atoms ejected per gas ion and per returning metal ion.
Also tested: runaway, atom balance, pulse response and model corrections.
All process parameters are round, roughly typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid

a, b, G, Y = 0.5, 0.7, 1.8, 2.0
gas_current = 0.2          # A/cm2
voltage = 600.0            # V
pressure_mtorr = 10.0
pulse_us, flight_us = 100.0, 10.0
gas_return = 0.3
double_fraction = 0.1
electron_yield_gas = 0.1   # singly charged metal ions: taken as zero
neutral_return = 0.1
cross_section_nm2 = 0.3
a_above = 0.8


def multiplier(a, b, G, Y):
    return 1 + a * b * G / (1 - a * b * Y)


def offspring_matrix(a, b, G, Y, w=0.0, d=0.0, Y2=0.0, r=0.0):
    """Mean children of each particle event; row = parent, column = child.

    Events: 0 gas-ion hit, 1 atom ejected, 2 atom ionised,
    3 single-charge hit, 4 double-charge hit, 5 escaped neutral,
    6 escaped ion, 7 neutral redeposited on the target.
    """
    K = np.zeros((8, 8))
    K[0, 0], K[0, 1] = w, G
    K[1, 2], K[1, 5], K[1, 7] = a, (1 - a) * (1 - r), (1 - a) * r
    K[2, 3], K[2, 4], K[2, 6] = b * (1 - d), b * d, 1 - b
    K[3, 1], K[4, 1] = Y, Y2
    return K


def mean_events(*args, **kwargs):
    K = offspring_matrix(*args, **kwargs)
    start = np.zeros(8)
    start[0] = 1.0
    return np.linalg.solve((np.eye(8) - K).T, start)


def charge_to_target(events):
    return events[0] + events[3] + 2 * events[4]


# Random histories: the mean must not depend on the yield distribution.
rng = np.random.default_rng(12345)


def simulate(law, batches=400, gas_ions=2000):
    hits = np.full(batches, gas_ions)
    total = hits.copy()
    mean_yield = G
    while hits.any():
        if law == "poisson":
            atoms = rng.poisson(mean_yield * hits)
        else:
            drawn = rng.negative_binomial(np.maximum(hits, 1),
                                          1 / (1 + mean_yield))
            atoms = np.where(hits > 0, drawn, 0)
        hits = rng.binomial(rng.binomial(atoms, a), b)
        total += hits
        mean_yield = Y
    ratio = total / gas_ions
    return ratio.mean(), ratio.std(ddof=1) / np.sqrt(batches)


M = multiplier(a, b, G, Y)
x = a * b * Y
simulations = {law: simulate(law) for law in ("poisson", "geometric")}
for average, error in simulations.values():
    assert error < 0.02
    assert abs(average - M) < 4 * error

# Mean event counts, including the fate of every sputtered atom.
for case in [(a, b, G, Y), (0.3, 0.9, 1.1, 2.7), (0.8, 0.4, 2.5, 0.9)]:
    ai, bi, Gi, Yi = case
    events = mean_events(*case)
    sputtered_i = Gi / (1 - ai * bi * Yi)
    assert np.isclose(charge_to_target(events), multiplier(*case))
    assert np.isclose(events[1], sputtered_i)
    assert np.isclose(events[5] + events[6], (1 - ai * bi) * sputtered_i)
    assert np.isclose(events[6] / (events[5] + events[6]),
                      ai * (1 - bi) / (1 - ai * bi))
sputtered = G / (1 - x)
escaped = (1 - a * b) * sputtered
ion_share = a * (1 - b) / (1 - a * b)

# Threshold and strength of the divergence.
a_critical = 1 / (b * Y)
for gas_yield in (0.6, G):
    for factor in (0.98, 1.02):
        K = offspring_matrix(a_critical * factor, b, gas_yield, Y)
        radius = max(abs(np.linalg.eigvals(K)))
        assert (radius < 1) == (factor < 1)
        assert np.isclose(radius**3, factor, atol=1e-6)
    gap = 1e-3
    near = charge_to_target(
        mean_events(a_critical * (1 - gap), b, gas_yield, Y))
    assert np.isclose(near, 1 - gas_yield / Y + gas_yield / Y / gap)

# Successive generations, followed explicitly below and above threshold.


def generations(ionisation, count):
    K = offspring_matrix(ionisation, b, G, Y)
    population = np.eye(8)[0]
    result = []
    for _ in range(count):
        for _ in range(3):
            population = population @ K
        result.append(population[3])
    return np.array(result)


below = generations(a, 100)
above = generations(a_above, 100)
assert np.isclose(1 + below.sum(), M)
partial_five = 1 + below[:5].sum()
assert np.isclose(partial_five, 1 + a * b * G * (1 - x**5) / (1 - x))
assert above[-1] > 1e4 * above[0]
assert multiplier(a_above, b, G, Y) < 0

# Pulse response from the delayed-return integral equation.


def metal_current(time, ionisation):
    cycle = ionisation * b * Y
    drive = ionisation * b * G * gas_current
    s = time / flight_us
    if abs(1 - cycle) < 1e-12:
        return drive * s
    return -drive * np.expm1(-(1 - cycle) * s) / (1 - cycle)


def delayed_return(ionisation, end_us, steps, law="exponential"):
    time = np.linspace(0, end_us, steps + 1)
    h = time[1]
    if law == "exponential":
        kernel = np.exp(-time / flight_us) / flight_us
    else:
        kernel = 4 * time / flight_us**2 * np.exp(-2 * time / flight_us)
    kernel = ionisation * b * kernel
    source = G * gas_current * cumulative_trapezoid(kernel, time, initial=0)
    current = np.zeros(steps + 1)
    for n in range(1, steps + 1):
        memory = np.dot(kernel[1:n], current[n - 1:0:-1])
        current[n] = ((source[n] + h * Y * memory)
                      / (1 - h * Y * kernel[0] / 2))
    return current


for ionisation in (a, a_critical, a_above):
    numerical = delayed_return(ionisation, pulse_us, 1000)
    for index in (200, 500, 1000):
        expected = metal_current(index * pulse_us / 1000, ionisation)
        # Trapezoidal error is of order (time step / flight time)^2.
        assert np.isclose(numerical[index], expected, rtol=5e-4)
metal_steady = (M - 1) * gas_current
other_delay = delayed_return(a, 400.0, 2000, "two-stage")[-1]
assert np.isclose(other_delay, metal_steady, rtol=1e-3)
metal_pulse_end = metal_current(pulse_us, a)
metal_above_end = metal_current(pulse_us, a_above)
settling_us = flight_us / (1 - x)
growth_us = flight_us / (a_above * b * Y - 1)

# Corrections to the model; yield ~ sqrt(energy) is a rough estimate.
M_first = M / (1 - gas_return)
assert np.isclose(
    charge_to_target(mean_events(a, b, G, Y, w=gas_return)), M_first)
Y_double = np.sqrt(2) * Y
Y_mean = (1 - double_fraction) * Y + double_fraction * Y_double
M_double = 1 + (1 + double_fraction) * a * b * G / (1 - a * b * Y_mean)
assert np.isclose(charge_to_target(
    mean_events(a, b, G, Y, d=double_fraction, Y2=Y_double)), M_double)
redeposit = mean_events(a, b, G, Y, r=neutral_return)
escaped_redeposit = sputtered * (1 - a * b - (1 - a) * neutral_return)
assert np.isclose(charge_to_target(redeposit), M)
assert np.isclose(redeposit[5] + redeposit[6], escaped_redeposit)
yield_scale = np.sqrt(0.9)
M_low_voltage = multiplier(a, b, G * yield_scale, Y * yield_scale)
discharge = gas_current * (1 + electron_yield_gas) + metal_steady

# Supply of fresh argon atoms, expressed as an equivalent current density.
pressure = pressure_mtorr * 1e-3 * const.torr
argon_mass = 39.95 * const.atomic_mass


def supply_limit(temperature):
    flux = pressure / np.sqrt(
        2 * np.pi * argon_mass * const.k * temperature)
    return const.e * flux * 1e-4


half_mean = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi),
                 0, np.inf)[0]
for temperature in (300.0, 600.0):
    density = pressure / (const.k * temperature)
    speed = np.sqrt(const.k * temperature / argon_mass)
    assert np.isclose(const.e * density * speed * half_mean * 1e-4,
                      supply_limit(temperature))
density_300 = pressure / (const.k * 300.0)
free_path_cm = 100 / (density_300 * cross_section_nm2 * 1e-18)

print(f"ionisation probability a = {a:.2f}")
print(f"return probability b = {b:.2f}")
print(f"gas-ion yield G = {G:.2f} atoms/ion")
print(f"self-sputter yield Y = {Y:.2f} atoms/ion")
print(f"gas-ion current density = {gas_current:.3f} A/cm2")
print(f"first returning generation abG = {a*b*G:.3f} per gas ion")
print(f"second returning generation = {below[1]:.3f} per gas ion")
print(f"cycle factor abY = {x:.3f}")
print(f"sum through five metal generations = {partial_five:.3f}")
print(f"ion-current multiplier M = {M:.3f}")
for law, (average, error) in simulations.items():
    print(f"simulated M, {law} yields = {average:.3f} +/- {error:.3f}")
print(f"metal-ion current density = {metal_steady:.3f} A/cm2")
print(f"total ion current density = {M*gas_current:.3f} A/cm2")
print(f"critical ionisation probability = {a_critical:.3f}")
for ionisation in (0.3, 0.6, 0.7):
    value = multiplier(ionisation, b, G, Y)
    print(f"a = {ionisation:.1f}: M = {value:.3f}, gas share = {1/value:.3f}")
print(f"gas share at a = {a:.1f}: {1/M:.3f}")
print(f"sputtered atoms per gas ion = {sputtered:.3f}")
print(f"escaping atoms per gas ion = {escaped:.3f}")
print(f"escaping atoms per target ion = {escaped/M:.3f}")
print(f"ionised share of escaping flux = {ion_share:.3f}")
print(f"mean flight time = {flight_us:.1f} us")
print(f"pulse length = {pulse_us:.1f} us")
print(f"settling time = {settling_us:.1f} us")
print(f"metal current at pulse end = {metal_pulse_end:.3f} A/cm2")
print(f"pulse-end / steady metal current = {metal_pulse_end/metal_steady:.3f}")
print(f"above runaway: a = {a_above:.2f}, abY = {a_above*b*Y:.3f}")
print(f"above runaway: formula M = {multiplier(a_above,b,G,Y):.3f} (invalid)")
print(f"above runaway: growth time = {growth_us:.1f} us")
print(f"above runaway: pulse-end metal = {metal_above_end:.3f} A/cm2")
print(f"argon pressure = {pressure_mtorr:.1f} mTorr")
for temperature in (300.0, 600.0):
    limit = supply_limit(temperature)
    print(f"argon supply limit at {temperature:.0f} K = {limit:.3f} A/cm2")
    print(f"gas-ion draw / supply at {temperature:.0f} K = "
          f"{gas_current/limit:.3f}")
print(f"gas return probability w = {gas_return:.2f}")
print(f"M relative to first-time gas ions = {M_first:.3f}")
print(f"first-time gas current = {gas_current*(1-gas_return):.3f} A/cm2")
print(f"doubly charged fraction of returning ions = {double_fraction:.2f}")
print(f"doubly charged ion yield = {Y_double:.3f} atoms/ion")
print(f"M with double charge = {M_double:.3f}")
print(f"M with voltage lowered by 10 percent = {M_low_voltage:.3f}")
print(f"electron yield per gas ion = {electron_yield_gas:.2f}")
print(f"discharge current density = {discharge:.3f} A/cm2")
print(f"target voltage = {voltage:.0f} V")
print(f"discharge power density = {voltage*discharge:.1f} W/cm2")
print(f"scattering cross-section = {cross_section_nm2:.2f} nm2")
print(f"sputtered-atom free path at 300 K = {free_path_cm:.2f} cm")
print(f"neutral redeposition probability = {neutral_return:.2f}")
print(f"escaping atoms with redeposition = {escaped_redeposit:.3f} per gas ion")
print("all tests passed")
```

Printed output:

```
ionisation probability a = 0.50
return probability b = 0.70
gas-ion yield G = 1.80 atoms/ion
self-sputter yield Y = 2.00 atoms/ion
gas-ion current density = 0.200 A/cm2
first returning generation abG = 0.630 per gas ion
second returning generation = 0.441 per gas ion
cycle factor abY = 0.700
sum through five metal generations = 2.747
ion-current multiplier M = 3.100
simulated M, poisson yields = 3.088 +/- 0.006
simulated M, geometric yields = 3.104 +/- 0.007
metal-ion current density = 0.420 A/cm2
total ion current density = 0.620 A/cm2
critical ionisation probability = 0.714
a = 0.3: M = 1.652, gas share = 0.605
a = 0.6: M = 5.725, gas share = 0.175
a = 0.7: M = 45.100, gas share = 0.022
gas share at a = 0.5: 0.323
sputtered atoms per gas ion = 6.000
escaping atoms per gas ion = 3.900
escaping atoms per target ion = 1.258
ionised share of escaping flux = 0.231
mean flight time = 10.0 us
pulse length = 100.0 us
settling time = 33.3 us
metal current at pulse end = 0.399 A/cm2
pulse-end / steady metal current = 0.950
above runaway: a = 0.80, abY = 1.120
above runaway: formula M = -7.400 (invalid)
above runaway: growth time = 83.3 us
above runaway: pulse-end metal = 3.898 A/cm2
argon pressure = 10.0 mTorr
argon supply limit at 300 K = 0.514 A/cm2
gas-ion draw / supply at 300 K = 0.389
argon supply limit at 600 K = 0.364 A/cm2
gas-ion draw / supply at 600 K = 0.550
gas return probability w = 0.30
M relative to first-time gas ions = 4.429
first-time gas current = 0.140 A/cm2
doubly charged fraction of returning ions = 0.10
doubly charged ion yield = 2.828 atoms/ion
M with double charge = 3.557
M with voltage lowered by 10 percent = 2.779
electron yield per gas ion = 0.10
discharge current density = 0.640 A/cm2
target voltage = 600 V
discharge power density = 384.0 W/cm2
scattering cross-section = 0.30 nm2
sputtered-atom free path at 300 K = 1.04 cm
neutral redeposition probability = 0.10
escaping atoms with redeposition = 3.600 per gas ion
all tests passed
```
